# Bond-Angle Disorder in Amorphous Silicon: Which Band Edge Responds More, and When: test program

```python
"""Bond-angle disorder and the band edges of a tetrahedral semiconductor.

Result under test: for fixed bond lengths the p-bonding valence triplet has the
first-order rms level shift  Rv = 4*D*t/sqrt(3),  and the X-type conduction doublet
has  Rc = t*sqrt(8/3*(g^2 + 4/3*c^4*D^2)).
D = Vpp_sigma - Vpp_pi; t = standard deviation of each transverse component of a
unit bond vector (bond-angle rms = sqrt(2)*t); c^2 = p weight of the conduction
edge; g = sqrt(3)/2*c^2*(Ec-Ep) = its response through s-p and s*-p couplings.
A pure s-antibonding level has no first-order shift. For a distortion
repeated in every cell, valence is broader if Rc < Rv.
Energies in eV, lengths in angstrom. Orbital order: s, px, py, pz, s*.
"""
import itertools
import numpy as np
from scipy.constants import k as k_boltzmann, e as e_charge

rng = np.random.default_rng(7)
signs = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
ideal = signs / np.sqrt(3)
phase_gamma = np.ones(4)
phase_x = signs[:, 2].astype(float)     # Bloch signs of the z valley, common factor removed

# Rounded, silicon-like model parameters (rough regime, not a fit)
silicon_like = dict(Es=-4.2, Ep=1.7, Ex=6.7, ss=-2.1, sp=2.5, xp=2.3, sig=2.7, pi=-0.7)
no_sstar = dict(silicon_like, Ex=30.0, xp=0.0)   # s* removed: no compensation


def hopping(d, m, d_pp=None):
    """Coupling block from atom A to its neighbour B in direction d."""
    d_pp = d if d_pp is None else d_pp
    v = np.zeros(d.shape[:-1] + (5, 5))
    v[..., 0, 0] = m["ss"]
    v[..., 0, 1:4] = m["sp"] * d
    v[..., 1:4, 0] = -m["sp"] * d
    v[..., 4, 1:4] = m["xp"] * d
    v[..., 1:4, 4] = -m["xp"] * d
    v[..., 1:4, 1:4] = (m["pi"] * np.eye(3) + (m["sig"] - m["pi"])
                        * d_pp[..., :, None] * d_pp[..., None, :])
    return v


def onsite(m):
    return np.array([m["Es"], m["Ep"], m["Ep"], m["Ep"], m["Ex"]])


def levels(dirs, phases, m, d_pp=None, scale=None):
    """Eigenvalues of the two-atom crystal with bond directions dirs (...,4,3)."""
    v = hopping(dirs, m, d_pp)
    if scale is not None:
        v = v * scale[..., None, None]
    block = np.einsum("i,...iab->...ab", phases, v)
    h = np.zeros(block.shape[:-2] + (10, 10), dtype=block.dtype)
    h[..., :5, 5:] = block
    h[..., 5:, :5] = np.conj(np.swapaxes(block, -1, -2))
    h = h + np.diag(np.tile(onsite(m), 2))
    return np.linalg.eigvalsh(h)


def distorted(t, n):
    g = rng.normal(size=(n, 4, 3)) * t
    g -= np.sum(g * ideal, axis=-1, keepdims=True) * ideal
    d = ideal + g
    return d / np.linalg.norm(d, axis=-1, keepdims=True)


def rms(x):
    return float(np.sqrt(np.mean(np.square(x))))


def x_edge(m):
    """Energy and amplitudes (s, s*, p) of the X-type conduction edge."""
    w, wx = 4 * m["sp"] / np.sqrt(3), 4 * m["xp"] / np.sqrt(3)
    e, u = np.linalg.eigh([[m["Es"], 0, w], [0, m["Ex"], wx], [w, wx, m["Ep"]]])
    return e[1], u[:, 1]


# --- Angular forms of the couplings from three-dimensional quadrature ---
axis = np.linspace(-6, 6, 49)
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)


def two_centre(d):
    """Matrix elements of an axially symmetric kernel between s and p orbitals."""
    centre_b = 2.0 * d

    def orbitals(r):
        gauss = np.exp(-0.5 * np.sum(r * r, axis=1))
        return np.vstack([gauss, r.T * gauss])
    kernel = np.exp(-0.3 * np.sum((grid - centre_b / 2) ** 2, axis=1))
    return (orbitals(grid) * kernel) @ orbitals(grid - centre_b).T * (axis[1] - axis[0]) ** 3


along_z = two_centre(np.array([0.0, 0.0, 1.0]))
direction = np.array([0.48, -0.60, 0.64])
direction /= np.linalg.norm(direction)
tilted = two_centre(direction)
quad_model = dict(ss=along_z[0, 0], sp=along_z[0, 3], xp=0.0,
                  sig=along_z[3, 3], pi=along_z[1, 1])
quad_error = np.max(np.abs(tilted - hopping(direction, quad_model)[:4, :4]))
assert quad_error < 1e-6 * np.max(np.abs(tilted))

# --- First-order shifts of single distorted crystals against diagonalization ---
m = silicon_like
D = m["sig"] - m["pi"]
valence0 = levels(ideal, phase_gamma, m)[1:4]
for d in distorted(1e-4, 20):
    dq = np.einsum("ia,ib->ab", d, d) - 4 / 3 * np.eye(3)
    predicted = np.sort(-D * np.linalg.eigvalsh(dq))
    found = levels(d, phase_gamma, m)[1:4] - valence0
    assert np.allclose(found, predicted, atol=2e-6, rtol=0)

# pure s-antibonding level: quadratic in the summed bond vector
s_level = m["Es"] - 4 * m["ss"]
p_anti = m["Ep"] + 4 * (m["sig"] + 2 * m["pi"]) / 3
d = distorted(1e-4, 200)
s_sum2 = np.sum(d.sum(axis=1) ** 2, axis=1)
s_shift = levels(d, phase_gamma, m)[:, 7] - s_level
s_pred = m["sp"] ** 2 * s_sum2 / (s_level - p_anti)
assert abs(s_shift.mean() / s_pred.mean() - 1) < 0.02

edge = {}
for label, mod in (("full", silicon_like), ("no s*", no_sstar)):
    ec, (a, b, c) = x_edge(mod)
    g = 2 * c * (a * mod["sp"] + b * mod["xp"])
    assert abs(g - np.sqrt(3) / 2 * c * c * (ec - mod["Ep"])) < 1e-10
    x0 = levels(ideal, phase_x, mod)[4:6]
    assert np.allclose(x0, ec, atol=1e-10)
    for d in distorted(1e-4, 20):
        change = d[:, 2] - ideal[:, 2]
        common = g * np.sum(phase_x * change)
        split = 2 / np.sqrt(3) * c * c * D * abs(np.sum(change))
        found = levels(d, phase_x, mod)[4:6] - x0
        assert np.allclose(found, [common - split, common + split], atol=4e-6, rtol=0)
    # uniaxial traceless strain at fixed bond length (to first order)
    strain = 1e-5
    d = ideal * (1 + strain * np.array([-1 / 3, -1 / 3, 2 / 3]))
    d /= np.linalg.norm(d, axis=1, keepdims=True)
    xi = 2 * c * c * (ec - mod["Ep"])
    assert abs(np.mean(levels(d, phase_x, mod)[4:6] - x0) - 2 / 3 * xi * strain) < 2e-8
    split_v = np.ptp(levels(d, phase_gamma, mod)[1:4])
    assert abs(split_v - 3 * (8 / 9 * D) * strain) < 2e-8
    rc_unit = np.sqrt(8 / 3 * (g * g + 4 / 3 * c ** 4 * D * D))
    edge[label] = dict(ec=ec, s=a * a, x=b * b, p=c * c, g=g, xi=xi, rc=rc_unit)
rv_unit = 4 * D / np.sqrt(3)

# --- rms laws from full diagonalization of random distortions ---
t_small = 1e-3
sample = distorted(t_small, 6000)
rv_found = rms(levels(sample, phase_gamma, m)[:, 1:4] - valence0) / t_small
assert abs(rv_found / rv_unit - 1) < 0.05       # sampling error is about 1 percent
rc_found = {}
for label, mod in (("full", silicon_like), ("no s*", no_sstar)):
    rc_found[label] = rms(levels(sample, phase_x, mod)[:, 4:6] - edge[label]["ec"]) / t_small
    assert abs(rc_found[label] / edge[label]["rc"] - 1) < 0.05
    assert rc_found[label] < rv_found
frozen = rms(levels(sample, phase_gamma, m, d_pp=np.broadcast_to(ideal, sample.shape))[:, 1:4]
             - valence0) / t_small
assert frozen < 0.05 * rv_found
dq = np.einsum("nia,nib->nab", sample, sample) - 4 / 3 * np.eye(3)
diagonal_part = np.mean(np.sum(np.einsum("naa->na", dq) ** 2, axis=1)) / t_small ** 2
total_part = np.mean(np.sum(dq ** 2, axis=(1, 2))) / t_small ** 2
assert abs(diagonal_part / (32 / 3) - 1) < 0.06 and abs(total_part / 16 - 1) < 0.06
cosines = np.einsum("nia,nja->nij", sample, sample)[:, *np.triu_indices(4, 1)]
angle_ratio = rms(np.arccos(cosines) - np.arccos(-1 / 3)) / t_small
assert abs(angle_ratio / np.sqrt(2) - 1) < 0.04

# --- Worked example at an angle rms of 10 degrees ---
angle_rms = 10.0
t = np.radians(angle_rms) / np.sqrt(2)
big = distorted(t, 6000)
rv_big = rms(levels(big, phase_gamma, m)[:, 1:4] - valence0)
rc_big = rms(levels(big, phase_x, m)[:, 4:6] - edge["full"]["ec"])
length_spread = 0.02                     # rough relative bond-length rms
stretch = 1 - 2 * length_spread * rng.normal(size=(6000, 4))   # couplings vary as length^-2
same = np.broadcast_to(ideal, (6000, 4, 3))
rv_length = rms(levels(same, phase_gamma, m, scale=stretch)[:, 1:4] - valence0)
rc_length = rms(levels(same, phase_x, m, scale=stretch)[:, 4:6] - edge["full"]["ec"])
k_line = np.linspace(0, 1, 101)
band = np.array([levels(ideal, np.exp(0.5j * np.pi * q * signs[:, 2]), m)[4] for q in k_line])
k_min = k_line[np.argmin(band)]
xi_rough, b_rough = 9.0, 2.0             # rough sizes for crystalline silicon
g_rough = np.sqrt(3) / 4 * xi_rough
p2 = edge["full"]["p"] ** 2
rc_rough = t * np.sqrt(8 / 3 * (g_rough ** 2 + 4 / 3 * p2 * D * D))
rv_rough = t * np.sqrt(32 / 9 * (9 / 8 * b_rough) ** 2 + 16 / 9 * D * D)
xi_critical = 4 / np.sqrt(3) * D * np.sqrt(2 - 4 / 3 * p2)

# --- 64-atom periodic networks: disordered angles, fixed bond lengths ---
bond = 2.35
fcc = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
site_a = np.array([4 * np.array(n) + f for n in itertools.product(range(2), repeat=3) for f in fcc])
sites = np.vstack([site_a, site_a + 1])  # integer coordinates, box edge = 8
index = {tuple(p % 8): i for i, p in enumerate(sites)}
left = np.repeat(np.arange(32), 4)
ends = (site_a[:, None, :] + signs[None]).reshape(-1, 3)
right = np.array([index[tuple(p % 8)] for p in ends])
wrap = (ends - sites[right]) / 8.0
n_bonds = len(left)
rows = np.arange(n_bonds)
ideal_bonds = np.tile(ideal, (32, 1))
by_right = np.argsort(right, kind="stable")


def make_network(amplitude):
    """Random displacements, then Newton steps that restore every bond length."""
    box = 8 * bond / np.sqrt(3)
    frac = sites / 8.0 + rng.normal(size=(64, 3)) * amplitude / box
    for _ in range(60):
        r = box * (frac[right] - frac[left] + wrap)
        length = np.linalg.norm(r, axis=1)
        unit = r / length[:, None]
        error = length - bond
        if np.max(np.abs(error)) < 1e-9:
            break
        jac = np.zeros((n_bonds, 193))
        for x in range(3):
            jac[rows, 3 * left + x] = -unit[:, x]
            jac[rows, 3 * right + x] = unit[:, x]
        jac[:, 192] = length / box
        step = -jac.T @ np.linalg.solve(jac @ jac.T, error)
        frac = frac + step[:192].reshape(64, 3) / box
        box += step[192]
    assert np.max(np.abs(error)) < 1e-7
    return unit


def network_hamiltonian(unit, d_pp=None):
    h = np.diag(np.tile(onsite(m), 64))
    v = hopping(unit, m, d_pp)
    for i, j, block in zip(left, right, v):
        h[5 * i:5 * i + 5, 5 * j:5 * j + 5] = block
        h[5 * j:5 * j + 5, 5 * i:5 * i + 5] = block.T
    return h


e_ideal = np.linalg.eigvalsh(network_hamiltonian(ideal_bonds))
assert abs(e_ideal[127] - valence0[-1]) < 1e-8   # folded crystal has the same valence top
n_samples = 30
network = []
for amplitude in (0.15, 0.30):
    data = []
    for _ in range(n_samples):
        unit = make_network(amplitude)
        groups = np.vstack([unit.reshape(32, 4, 3), unit[by_right].reshape(32, 4, 3)])
        cos = np.einsum("nia,nja->nij", groups, groups)[:, *np.triu_indices(4, 1)]
        dev = np.degrees(np.arccos(np.clip(cos, -1, 1)) - np.arccos(-1 / 3))
        e, u = np.linalg.eigh(network_hamiltonian(unit))
        weight = (u.reshape(64, 5, 320)[:, 1:4, :] ** 2).sum(axis=(0, 1))
        e_frozen = np.linalg.eigvalsh(network_hamiltonian(unit, ideal_bonds))
        data.append([np.mean(dev ** 2), e[127] - e_ideal[127], e_ideal[128] - e[128],
                     weight[127], weight[128], e_frozen[127] - e_ideal[127]])
    data = np.array(data)
    assert data[:, 3].mean() > data[:, 4].mean()
    network.append((amplitude, data))

# --- Output ---
f = edge["full"]
print("Model parameters (eV): " + ", ".join(f"{k}={v}" for k, v in m.items()))
print(f"D = Vpp_sigma - Vpp_pi: {D:.2f} eV")
print(f"Valence top: {valence0[-1]:.3f} eV; X conduction edge: {f['ec']:.3f} eV")
print(f"Gap to X edge: {f['ec'] - valence0[-1]:.3f} eV")
print(f"X edge weights s, s*, p: {f['s']:.3f}, {f['x']:.3f}, {f['p']:.3f}")
print(f"X edge response g: {f['g']:.4f} eV; without s*: {edge['no s*']['g']:.3f} eV")
print(f"p weight of X edge without s*: {edge['no s*']['p']:.3f}")
print(f"s-antibonding level: {s_level:.3f} eV; p-antibonding level: {p_anti:.3f} eV")
print(f"s-level shift, found / second-order formula: {s_shift.mean() / s_pred.mean():.4f}")
print(f"Rv/t formula, diagonalized: {rv_unit:.3f}, {rv_found:.3f} eV")
print(f"Rc/t formula, diagonalized: {f['rc']:.3f}, {rc_found['full']:.3f} eV")
print(f"Rc/t without s*, formula, diagonalized: {edge['no s*']['rc']:.3f}, {rc_found['no s*']:.3f} eV")
print(f"Rv/t with p-p angles frozen: {frozen:.4f} eV")
print(f"Example angle rms: {angle_rms:.1f} degrees; t = {t:.4f}")
print(f"First-order Rv, Rc at this angle rms: {rv_unit * t:.3f}, {f['rc'] * t:.3f} eV")
print(f"Ratio Rv/Rc: {rv_unit / f['rc']:.2f}; without s*: {rv_unit / edge['no s*']['rc']:.2f}")
print(f"Full diagonalization at this angle rms, Rv, Rc: {rv_big:.3f}, {rc_big:.3f} eV")
print(f"Bond-length rms {100 * length_spread:.0f} percent (rough) alone, Rv, Rc: {rv_length:.3f}, {rc_length:.3f} eV")
print(f"Thermal energy at 300 K: {k_boltzmann * 300 / e_charge:.4f} eV")
print(f"Conduction minimum on Gamma-X line: at {k_min:.2f} of the way, {band.min():.3f} eV")
print(f"Model uniaxial constants Xi_u at X (not at the conduction minimum), |b|: {f['xi']:.3f}, {8 / 9 * D:.3f} eV")
print(f"Xi_u at X without s*: {edge['no s*']['xi']:.3f} eV")
print(f"Critical Xi_u for Rc = Rv at the model |b|: {xi_critical:.2f} eV")
print(f"Rough crystal Xi_u, |b| inserted: {xi_rough:.0f}, {b_rough:.0f} eV")
print(f"Rv, Rc with these rough constants: {rv_rough:.3f}, {rc_rough:.3f} eV; ratio {rv_rough / rc_rough:.2f}")
print(f"Networks: 64 atoms, bond length {bond} angstrom, {n_samples} samples per amplitude")
print(f"Ideal network edges: {e_ideal[127]:.3f}, {e_ideal[128]:.3f} eV")
for amplitude, data in network:
    mean, std = data.mean(axis=0), data.std(axis=0, ddof=1)
    err = std / np.sqrt(n_samples)
    print(f"Initial displacement {amplitude:.2f} angstrom: angle rms {np.sqrt(mean[0]):.2f} degrees")
    print(f"  valence edge shift into gap: {mean[1]:.3f} +- {err[1]:.3f} eV, scatter {std[1]:.3f} eV")
    print(f"  conduction edge shift down from ideal network edge: {mean[2]:.3f} +- {err[2]:.3f} eV, scatter {std[2]:.3f} eV")
    print(f"  p weight of valence, conduction edge: {mean[3]:.3f}, {mean[4]:.3f}")
    print(f"  valence shift with p-p angles frozen: {mean[5]:.3f} +- {err[5]:.3f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Model parameters (eV): Es=-4.2, Ep=1.7, Ex=6.7, ss=-2.1, sp=2.5, xp=2.3, sig=2.7, pi=-0.7
D = Vpp_sigma - Vpp_pi: 3.40 eV
Valence top: -0.033 eV; X conduction edge: 1.702 eV
Gap to X edge: 1.736 eV
X edge weights s, s*, p: 0.310, 0.366, 0.324
X edge response g: 0.0006 eV; without s*: 2.226 eV
p weight of X edge without s*: 0.728
s-antibonding level: 4.200 eV; p-antibonding level: 3.433 eV
s-level shift, found / second-order formula: 0.9999
Rv/t formula, diagonalized: 7.852, 7.855 eV
Rc/t formula, diagonalized: 2.077, 2.092 eV
Rc/t without s*, formula, diagonalized: 5.914, 5.945 eV
Rv/t with p-p angles frozen: 0.0017 eV
Example angle rms: 10.0 degrees; t = 0.1234
First-order Rv, Rc at this angle rms: 0.969, 0.256 eV
Ratio Rv/Rc: 3.78; without s*: 1.33
Full diagonalization at this angle rms, Rv, Rc: 0.911, 0.247 eV
Bond-length rms 2 percent (rough) alone, Rv, Rc: 0.133, 0.063 eV
Thermal energy at 300 K: 0.0259 eV
Conduction minimum on Gamma-X line: at 0.73 of the way, 1.237 eV
Model uniaxial constants Xi_u at X (not at the conduction minimum), |b|: 0.001, 3.022 eV
Xi_u at X without s*: 5.141 eV
Critical Xi_u for Rc = Rv at the model |b|: 10.71 eV
Rough crystal Xi_u, |b| inserted: 9, 2 eV
Rv, Rc with these rough constants: 0.766, 0.826 eV; ratio 0.93
Networks: 64 atoms, bond length 2.35 angstrom, 30 samples per amplitude
Ideal network edges: -0.033, 1.588 eV
Initial displacement 0.15 angstrom: angle rms 4.75 degrees
  valence edge shift into gap: 0.019 +- 0.001 eV, scatter 0.006 eV
  conduction edge shift down from ideal network edge: 0.076 +- 0.003 eV, scatter 0.017 eV
  p weight of valence, conduction edge: 0.989, 0.574
  valence shift with p-p angles frozen: 0.001 +- 0.000 eV
Initial displacement 0.30 angstrom: angle rms 10.04 degrees
  valence edge shift into gap: 0.081 +- 0.003 eV, scatter 0.015 eV
  conduction edge shift down from ideal network edge: 0.328 +- 0.013 eV, scatter 0.072 eV
  p weight of valence, conduction edge: 0.955, 0.590
  valence shift with p-p angles frozen: 0.006 +- 0.001 eV
ALL CHECKS PASSED
```
